# Convergence of the J-matrix method for Coulomb plus short-range potentials: test program

```python
# J-matrix method, Coulomb + short-range V, Rydberg units: H0=-d2/dr2+l(l+1)/r^2+2Z/r, E=k^2,
# eta=Z/k. Basis phi_n=a_n x^(l+1)e^(-x/2)L_n^(2l+1)(x), x=lam*r, int phi_m phi_n dr/r=delta_mn.
# J=<phi|H0-E|phi> is tridiagonal. s_n, c_n expand F and the regularised cosine C->G,
# (H0-E)C=(k/s_0)phi_0/r. Tested: tan d_N=-(s_{N-1}+gJ s_N)/(c_{N-1}+gJ c_N) is exact for the
# NxN potential, smooth in E, d_N-d ~ -V_NN tau^2/k ~ N^(-3/2); Kohn has a pole in each gap.
# Example: electron + He+(1s), static approximation, Z=-1, V=-2(1/r+2)exp(-4r).
import numpy as np, mpmath as mp, sympy as sp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import gammaln, loggamma, erfc, eval_genlaguerre
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.constants import physical_constants
RY = physical_constants['Rydberg constant times hc in eV'][0]
lam, ZC, E0, TOP = 2.0, -1.0, 0.5, 300
rV = lambda r: -2*(1+2*r)*np.exp(-4*r)
bn = lambda n, l: np.sqrt((n+1.0)*(n+2*l+2.0))
wrap = lambda d: (d+np.pi/2) % np.pi-np.pi/2
gx, gw = np.polynomial.legendre.leggauss(20)
sn = (np.arange(44)[:, None]+0.5*(gx+1)).ravel(); sw = np.tile(0.5*gw, 44)
window = 0.5*erfc((np.arange(TOP+1)-150)/15.0)
Fc = lambda l, eta, rho: float(mp.coulombf(l, eta, rho))
Gc = lambda l, eta, rho: float(mp.coulombg(l, eta, rho))

def kin(E, l, Z):
    E = np.atleast_1d(np.asarray(E, float)); k = np.sqrt(E); eta = Z/k
    th = np.arctan2(k*lam, E-lam**2/4)
    s0 = 2**l*np.exp(loggamma(l+1+1j*eta).real+eta*(np.pi/2-th)-0.5*gammaln(2*l+2))*np.sin(th)**(l+1)
    return k, eta, th, s0
def h_plus(n, E, l, Z):
    k, eta, th, s0 = kin(E, l, Z); u = -np.expm1(-sn); e = eta[:, None]
    f = np.exp(n*np.log(u)-sn*(l+1+1j*e)+(l-1j*e)*np.log(1-u*np.exp(-2j*th)[:, None]))
    return -np.sin(th)/s0*np.exp(0.5*(gammaln(n+2*l+2)-gammaln(n+1)-gammaln(2*l+2))-1j*(n+1)*th)*(f@sw)
def h_mp(n, E, l, Z):
    k = mp.sqrt(E); eta = Z/k; th = mp.atan2(k*lam, E-mp.mpf(lam)**2/4); f = mp.factorial
    s0 = 2**l*abs(mp.gamma(l+1+1j*eta))*mp.exp(eta*(mp.pi/2-th))*mp.sin(th)**(l+1)/mp.sqrt(f(2*l+1))
    q = mp.exp(-1j*(n+1)*th)*mp.beta(n+1, l+1+1j*eta)*mp.hyp2f1(-l+1j*eta, n+1, n+l+2+1j*eta, mp.exp(-2j*th))
    return -mp.sin(th)/s0*mp.sqrt(f(n+2*l+1)/f(n)/f(2*l+1))*q, s0, th
def sequences(E, l, Z, top):
    k, eta, th, s0 = kin(E, l, Z); d = lambda n: 2*(n+l+1)*np.cos(th)-2*eta*np.sin(th)
    s = np.zeros((top+1, len(k))); c = s.copy(); s[0] = s0; s[1] = d(0)*s0/bn(0, l)
    for n in range(1, top): s[n+1] = (d(n)*s[n]-bn(n-1, l)*s[n-1])/bn(n, l)
    c[top] = h_plus(top, E, l, Z).real; c[top-1] = h_plus(top-1, E, l, Z).real
    for n in range(top-1, 0, -1): c[n-1] = (d(n)*c[n]-bn(n, l)*c[n+1])/bn(n-1, l)
    return s, c
def matrices(N, l, Z):
    n = np.arange(N); off = np.diag(bn(n[:-1], l), 1)
    O = (np.diag(2.0*(n+l+1))-off-off.T)/lam
    return np.diag(lam*(n+l+1)+2*Z)-lam**2/4*O, O
def vmatrix(l, M=600):
    n = np.arange(M); x, U = eigh_tridiagonal(2.0*(n+l+1), -bn(n[:-1], l)); U = U[:TOP+1]
    return (U*rV(x/lam))@U.T
def phi(n, l, r):
    x = lam*r
    return np.exp(0.5*(gammaln(n+1)-gammaln(n+2*l+2))-x/2)*x**(l+1)*eval_genlaguerre(n, 2*l+1, x)
def reference(E, l):  # direct integration, matched to F and G at two radii
    r0 = 1e-5; a = -2/(l+1); k = np.sqrt(E); eta = ZC/k
    so = solve_ivp(lambda r, y: [y[1], (l*(l+1)/r**2+(2*ZC+rV(r))/r-E)*y[0]], [r0, 12.0],
                   [r0**(l+1)*(1+a*r0), r0**l*(l+1+(l+2)*a*r0)], method='DOP853',
                   rtol=1e-11, atol=1e-20, dense_output=True)
    u1, u2 = so.sol(11.0)[0], so.sol(12.0)[0]
    F1, F2, G1, G2 = Fc(l, eta, 11*k), Fc(l, eta, 12*k), Gc(l, eta, 11*k), Gc(l, eta, 12*k)
    d = np.arctan((u1*F2-u2*F1)/(u2*G1-u1*G2))
    A = np.hypot(u1, u2)/np.hypot(F1*np.cos(d)+G1*np.sin(d), F2*np.cos(d)+G2*np.sin(d))
    return d, lambda r: np.where(r < r0, r**(l+1)*(1+a*r), so.sol(np.maximum(r, r0))[0])/A
def match(g, E, N, l, s, c):
    gJ = g*(E+lam**2/4)*bn(N-1, l)/lam
    return np.arctan(-(s[N-1]+gJ*s[N])/(c[N-1]+gJ*c[N]))
V = {l: vmatrix(l) for l in (0, 1)}
def harris(N):
    H, O = matrices(N, 0, ZC); return eigh(H+V[0][:N, :N], O)
def jscan(E, N):
    E = np.atleast_1d(E); eps, Gm = harris(N); s, c = sequences(E, 0, ZC, N)
    return match((Gm[-1][:, None]**2/(eps[:, None]-E)).sum(0), E, N, 0, s, c)
def kohn(E, N, W):
    E = np.atleast_1d(E); eps, Gm = harris(N); s, c = sequences(E, 0, ZC, TOP); k = np.sqrt(E)
    beta = k/s[0]; a, b = window[:, None]*s, window[:, None]*c; Wa, Wb = W@a, W@b
    uC = Wb[:N].copy(); uC[0] += beta; rS, rC = Gm.T@Wa[:N], Gm.T@uC; R = 1/(eps[:, None]-E)
    SS = (a*Wa).sum(0)-(rS*rS*R).sum(0); CS = (b*Wa).sum(0)-(rC*rS*R).sum(0)
    CC = beta*c[0]+(b*Wb).sum(0)-(rC*rC*R).sum(0)
    return SS, CS, CC, k
def kohn_phase(E, N, W):
    SS, CS, CC, k = kohn(E, N, W); return np.arctan(-(SS-CS**2/CC)/k)

# static potential from the He+ 1s density; J from symbolic integrals; V from direct quadrature
rr = 0.6; dens = lambda r: 32*r*r*np.exp(-4*r)
hart = 2*(quad(dens, 0, rr)[0]/rr+quad(lambda r: dens(r)/r, rr, 30)[0])
assert abs(-4/rr+hart-(2*ZC+rV(rr))/rr) < 1e-9
x = sp.symbols('x'); H4, O4 = matrices(5, 1, ZC); p = [sp.expand(x**2*sp.assoc_laguerre(n, 3, x)) for n in range(5)]
for m in range(5):
    for n in range(5):
        act = -4*(p[n].diff(x, 2)-p[n].diff(x)+p[n]/4)+8*p[n]/x**2-4*p[n]/x-p[n]/2
        val = sum(cf*sp.factorial(j[0]) for j, cf in sp.Poly(sp.expand(p[m]*act/2), x).terms())
        nrm = sp.sqrt(sp.factorial(m)*sp.factorial(n)/sp.factorial(m+3)/sp.factorial(n+3))
        assert abs(float(val*nrm)-(H4-0.5*O4)[m, n]) < 1e-12
y, wy = np.polynomial.legendre.leggauss(400); y = 1.6*(y+1); wy = 1.6*wy; rg = y*y; wr = 2*y*wy
for l, m, n in ((0, 30, 33), (0, 200, 200), (1, 5, 12)):
    assert abs(wr@(phi(m, l, rg)*phi(n, l, rg)*rV(rg)/rg)-V[l][m, n]) < 1e-10
# sine-like and cosine-like solutions against Coulomb functions
nn = np.arange(TOP+1)
for l, Z, E in ((0, ZC, E0), (2, 1.0, 0.64)):
    s, c = sequences(E, l, Z, TOP); s, c = s[:, 0], c[:, 0]; k = np.sqrt(E); H, O = matrices(3, l, Z); J = H-E*O
    assert abs((window*s)@phi(nn, l, 3.0)-Fc(l, Z/k, 3*k)) < 1e-8
    assert abs((window*s)@phi(nn, l, 30.0)-Fc(l, Z/k, 30*k)) < 1e-8
    assert abs((window*c)@phi(nn, l, 30.0)-Gc(l, Z/k, 30*k)) < 1e-8
    assert abs(J[0, 0]*c[0]+J[0, 1]*c[1]-k/s[0]) < 1e-10
    assert abs(complex(h_mp(20, mp.mpf(E), l, Z)[0])-(c[20]+1j*s[20])) < 1e-11
    assert abs(h_plus(TOP, E, l, Z)[0].imag-s[TOP]) < 1e-11
    assert abs((E+lam**2/4)*bn(50, l)/lam*(s[50]*c[51]-s[51]*c[50])-k) < 1e-10
k0, eta0, th0, _ = [v[0] for v in kin(E0, 0, ZC)]; s, c = sequences(E0, 0, ZC, TOP); s, c = s[:, 0], c[:, 0]
print(f"Z={ZC:.0f}, lam={lam} 1/bohr, E={E0} Ry = {E0*RY:.4f} eV, k={k0:.6f} 1/bohr")
print(f"eta={eta0:.6f}, theta={th0:.6f} rad, cos(theta)={np.cos(th0):.6f}, beta={k0/s[0]:.6f} 1/bohr")
for n in (0, 1, 2, 11, 12): print(f"l=0 n={n}: s={s[n]:.8f} c={c[n]:.8f}")
print(f"n|h_n|^2 at n=200: {200*(s[200]**2+c[200]**2):.5f}"); assert abs(200*(s[200]**2+c[200]**2)-1) < 0.03
# stability of the recursion under a barrier, Z=+2, k=1/4, l=0
mp.mp.dps = 50; Eb = mp.mpf(1)/16; h0, s0b, tb = h_mp(0, Eb, 0, 2)
dm = lambda n: 2*(n+1)*mp.cos(tb)-16*mp.sin(tb); bm = lambda n: mp.sqrt((n+1)*(n+2))
hm = [h0, (mp.sin(tb)/s0b+dm(0)*h0)/bm(0)]
for n in range(1, 60): hm.append((dm(n)*hm[n]-bm(n-1)*hm[n-1])/bm(n))
assert abs(hm[60]-h_mp(60, Eb, 0, 2)[0]) < 1e-15 and abs(h0.imag-s0b) < 1e-25
ce = [float(h.real) for h in hm]; df = [float(dm(n)) for n in range(61)]; mp.mp.dps = 15
f = ce[:2]
for n in range(1, 60): f.append((df[n]*f[n]-bn(n-1, 0)*f[n-1])/bn(n, 0))
hi, lo = ce[60], ce[59]
for n in range(59, 0, -1): hi, lo = lo, (df[n]*lo-bn(n, 0)*hi)/bn(n-1, 0)
ef, eb = abs(f[60]-ce[60])/float(abs(hm[60])), abs(lo/ce[0]-1)
print(f"barrier Z=2,k=0.25: s_0={float(s0b):.3e}, c_0={ce[0]:.3e}, c_60={ce[60]:.5f}")
print(f"  error/|h| forward c_60: {ef:.1e}, backward c_0: {eb:.1e}"); assert ef > 1e-4 and eb < 1e-11
# exactness for the truncated potential
NK = 12; H, O = matrices(NK, 0, ZC); VN = V[0][:NK, :NK]; g = np.linalg.inv(H+VN-E0*O)[-1, -1]
i = np.arange(NK); Gm = s[np.minimum.outer(i, i)]*c[np.maximum.outer(i, i)]/k0
tLS = -s[:NK]@VN@np.linalg.solve(np.eye(NK)+Gm@VN, s[:NK])/k0
dJ = match(g, E0, NK, 0, s, c)
assert abs(np.tan(dJ)-tLS) < 1e-10 and abs(jscan(E0, NK)[0]-dJ) < 1e-10
print(f"N=12: g={g:.8f} bohr, J_11,12={(E0+lam**2/4)*bn(11,0)/lam:.6f} 1/bohr, tan d={np.tan(dJ):.8f}, LS {tLS:.8f}")
# convergence law
I = quad(lambda t: 2*rV(t*t/lam), 0, 8)[0]; K = abs(I)/(8*np.pi*k0*np.sin(th0/2)**2)
print(f"int rV x^-1/2 dx = {I:.6f} Ry bohr, envelope constant K={K:.5f} rad")
for l in (0, 1):
    d, psi = reference(E0, l); a, b = sequences(E0, l, ZC, TOP); a, b = a[:, 0], b[:, 0]
    H, O = matrices(TOP, l, ZC); A = H+V[l][:TOP, :TOP]-E0*O
    def err(N):
        e = np.zeros(N); e[-1] = 1; dN = match(np.linalg.solve(A[:N, :N], e)[-1], E0, N, l, a, b)
        yy = a*np.cos(dN)+b*np.sin(dN); tau = (yy[N]-yy[N-1])/(2-2*np.cos(th0))
        return dN, wrap(dN-d), -V[l][N, N]*tau**2/k0
    print(f"l={l}: reference delta={d:.8f} rad = {np.degrees(d):.5f} deg")
    for N in (10, 20, 40, 80, 160, 280):
        dN, e, pr = err(N); print(f"  N={N}: d_N={dN:.7f} rad, err={e:.3e}, law={pr:.3e}, corrected err={e-pr:.1e}")
    w1 = np.array([err(N) for N in range(40, 70)]); Ns = np.arange(160, 280); w2 = np.array([err(N) for N in Ns])
    pw = np.log(w1[:, 1].mean()/w2[:, 1].mean())/np.log(4)
    miss = np.max(abs(w2[:, 1]-w2[:, 2])*Ns**1.5)/K; top = np.max(w2[:, 1]*Ns**1.5)
    ov = abs(wr@(phi(100, l, rg)*rV(rg)/rg*psi(rg)))
    print(f"  exponent={pw:.3f}, max err*N^1.5={top:.5f} rad, law miss/K={miss:.4f}")
    print(f"  V_200,200={V[l][200,200]:.6f} Ry bohr, asymptote {I/(2*np.pi*np.sqrt(200)):.6f}, |<phi_100|V|psi>|={ov:.0e}")
    assert abs(pw-1.5) < 0.15 and abs(top/K-1) < 0.1 and miss < 0.1 and ov < 1e-7
# energy scan refined around Harris eigenvalues
Ea, Eb = 0.2, 2.9
cheb = np.polynomial.Chebyshev.interpolate(lambda ks: np.array([reference(q*q, 0)[0] for q in ks]),
                                           13, domain=[np.sqrt(Ea), np.sqrt(Eb)])
dref = lambda E: cheb(np.sqrt(E)); assert abs(dref(E0)-reference(E0, 0)[0]) < 1e-5
print(f"reference delta_0: {dref(Ea):.5f} rad at {Ea} Ry, {dref(Eb):.5f} rad at {Eb} Ry")
grid = np.linspace(Ea, Eb, 300); offs = np.concatenate([10.0**-np.arange(2, 11), -10.0**-np.arange(2, 11)]); sup = []
for N in (12, 24, 48, 96):
    eps = harris(N)[0]; eps = eps[(eps > Ea+0.011) & (eps < Eb-0.011)]
    Es = np.concatenate([grid, (eps[:, None]+offs).ravel()]); sup.append(np.max(abs(wrap(jscan(Es, N)-dref(Es)))))
    a, b = sequences(eps, 0, ZC, N)
    assert np.max(abs(wrap(jscan(eps+1e-11, N)-np.arctan(-a[N]/b[N])))) < 1e-7
    print(f"scan N={N}: {len(eps)} Harris eigenvalues, sup|d_N-d|={sup[-1]:.3e} rad")
assert sup[0] < 0.05 and sup[3] < 1e-3 and all(sup[j+1] < 0.7*sup[j] for j in range(3))
# Kohn principle in the same basis
xq, wq = np.polynomial.legendre.leggauss(48); rq = 4.5*(xq+1)
VSS = sum(4.5*w*Fc(0, eta0, k0*r)**2*rV(r)/r for r, w in zip(rq, wq))
assert abs(VSS-(window*s)@V[0]@(window*s)) < 1e-9
mK = np.median(abs(wrap(kohn_phase(grid, NK, V[0])-dref(grid)))); mJ = np.median(abs(wrap(jscan(grid, NK)-dref(grid))))
print(f"N=12 median error: Kohn {mK:.1e} rad, J-matrix {mJ:.1e} rad"); assert mK < mJ
print(f"N=12 Kohn delta at E={E0} Ry: {kohn_phase(E0, NK, V[0])[0]:.7f} rad")
eps = harris(NK)[0]; eps = eps[(eps > Ea) & (eps < Eb)]; assert len(eps) >= 2
print("N=12 Harris eigenvalues (Ry): "+" ".join(f"{e:.6f}" for e in eps))
VT = np.zeros_like(V[0]); VT[:NK, :NK] = VN
for lo, hi in zip(eps[:-1]+1e-7, eps[1:]-1e-7):
    cc = lambda E, W=V[0]: kohn(E, NK, W)[2][0]
    assert cc(lo) > 0 > cc(hi)
    Ep = brentq(cc, lo, hi, xtol=1e-15); _, CS, _, kk = kohn(Ep, NK, V[0])
    w = CS[0]**2/(kk[0]*abs(cc(Ep+1e-5)-cc(Ep-1e-5))/2e-5); two = np.array([Ep-w, Ep+w])
    dK, dj = kohn_phase(two, NK, V[0]), jscan(two, NK)
    Et = brentq(lambda E: cc(E, VT), lo, hi, xtol=1e-15); CSt = kohn(Et, NK, VT)[1][0]
    print(f"Kohn pole E={Ep:.8f} Ry, M_CS={CS[0]:.2e} 1/bohr, width={w:.2e} Ry, exact d={dref(Ep):.5f} rad")
    print(f"  at E-+width: Kohn {dK[0]:.4f},{dK[1]:.4f}; J-matrix {dj[0]:.5f},{dj[1]:.5f} rad")
    print(f"  truncated V: M_CC=0 at E={Et:.6f} Ry, |M_CS|={abs(CSt):.0e} 1/bohr")
    assert np.min(abs(wrap(dK-dref(two)))) > 0.2 and np.max(abs(wrap(dj-dref(two)))) < 0.05
    assert abs(CSt) < 1e-10 and abs(CS[0]) > 1e-7
assert np.max(abs(wrap(kohn_phase(grid, NK, VT)-jscan(grid, NK)))) < 1e-8
print("verified")
```

Running it gives:

```
Z=-1, lam=2.0 1/bohr, E=0.5 Ry = 6.8028 eV, k=0.707107 1/bohr
eta=-1.414214, theta=1.910633 rad, cos(theta)=-0.333333, beta=1.434567 1/bohr
l=0 n=0: s=0.49290614 c=-0.95122114
l=0 n=1: s=0.69707454 c=0.00729272
l=0 n=2: s=0.09485983 c=0.55315743
l=0 n=11: s=-0.15102484 c=-0.24037507
l=0 n=12: s=0.25810114 c=-0.08901883
n|h_n|^2 at n=200: 0.99258
barrier Z=2,k=0.25: s_0=2.044e-09, c_0=2.528e+07, c_60=-0.02925
  error/|h| forward c_60: 2.7e-02, backward c_0: 5.8e-15
N=12: g=0.16184536 bohr, J_11,12=9.367497 1/bohr, tan d=0.64017077, LS 0.64017077
int rV x^-1/2 dx = -3.133285 Ry bohr, envelope constant K=0.26446 rad
l=0: reference delta=0.56475529 rad = 32.35809 deg
  N=10: d_N=0.5744900 rad, err=9.735e-03, law=4.107e-03, corrected err=5.6e-03
  N=20: d_N=0.5648433 rad, err=8.798e-05, law=1.487e-04, corrected err=-6.1e-05
  N=40: d_N=0.5648058 rad, err=5.050e-05, law=4.030e-05, corrected err=1.0e-05
  N=80: d_N=0.5647640 rad, err=8.744e-06, law=7.639e-06, corrected err=1.1e-06
  N=160: d_N=0.5648393 rad, err=8.404e-05, law=8.291e-05, corrected err=1.1e-06
  N=280: d_N=0.5647557 rad, err=3.857e-07, law=3.877e-07, corrected err=-2.1e-09
  exponent=1.500, max err*N^1.5=0.26459 rad, law miss/K=0.0174
  V_200,200=-0.035142 Ry bohr, asymptote -0.035262, |<phi_100|V|psi>|=4e-10
l=1: reference delta=0.04821771 rad = 2.76267 deg
  N=10: d_N=0.0515438 rad, err=3.326e-03, law=1.332e-03, corrected err=2.0e-03
  N=20: d_N=0.0503064 rad, err=2.089e-03, law=1.850e-03, corrected err=2.4e-04
  N=40: d_N=0.0491716 rad, err=9.539e-04, law=8.923e-04, corrected err=6.2e-05
  N=80: d_N=0.0485691 rad, err=3.514e-04, law=3.392e-04, corrected err=1.2e-05
  N=160: d_N=0.0482381 rad, err=2.040e-05, law=1.976e-05, corrected err=6.4e-07
  N=280: d_N=0.0482680 rad, err=5.030e-05, law=4.975e-05, corrected err=5.5e-07
  exponent=1.484, max err*N^1.5=0.26073 rad, law miss/K=0.0163
  V_200,200=-0.034640 Ry bohr, asymptote -0.035262, |<phi_100|V|psi>|=8e-11
reference delta_0: 0.57910 rad at 0.2 Ry, 0.48368 rad at 2.9 Ry
scan N=12: 4 Harris eigenvalues, sup|d_N-d|=8.989e-03 rad
scan N=24: 8 Harris eigenvalues, sup|d_N-d|=2.592e-03 rad
scan N=48: 17 Harris eigenvalues, sup|d_N-d|=9.347e-04 rad
scan N=96: 35 Harris eigenvalues, sup|d_N-d|=3.465e-04 rad
N=12 median error: Kohn 5.6e-07 rad, J-matrix 2.8e-03 rad
N=12 Kohn delta at E=0.5 Ry: 0.5647547 rad
N=12 Harris eigenvalues (Ry): 0.262901 0.582886 1.132143 2.164093
Kohn pole E=0.46227737 Ry, M_CS=-2.24e-04 1/bohr, width=1.19e-08 Ry, exact d=0.56651 rad
  at E-+width: Kohn 1.0222,-0.3490; J-matrix 0.57139,0.57139 rad
  truncated V: M_CC=0 at E=0.462530 Ry, |M_CS|=6e-14 1/bohr
Kohn pole E=0.91721761 Ry, M_CS=2.74e-04 1/bohr, width=1.54e-08 Ry, exact d=0.54638 rad
  at E-+width: Kohn 1.0145,-0.3735; J-matrix 0.55408,0.55408 rad
  truncated V: M_CC=0 at E=0.917811 Ry, |M_CS|=7e-14 1/bohr
Kohn pole E=1.73561049 Ry, M_CS=-1.77e-04 1/bohr, width=6.42e-09 Ry, exact d=0.51616 rad
  at E-+width: Kohn 1.0029,-0.4082; J-matrix 0.52076,0.52076 rad
  truncated V: M_CC=0 at E=1.737129 Ry, |M_CS|=7e-14 1/bohr
verified
```
